# Coupled step flow: volume conservation, contact events and the repulsive time-step limit: a program that tests the result

```python
"""
Result under test: one-dimensional step flow with inverse-cube repulsion conserves
crystal volume, including when steps join, and has an explicit time-step limit.

Steps descend towards +x, with positions x and integer heights p, in a period L.
Gap w[i] = x[i+1]-x[i] is the lower terrace of step i.
Energy per step length: sum g*p[i]*p[i+1]/w[i]**2.
OMEGA: area per atom; FLUX: atoms per area and time; KAPPA = D*c0*OMEGA/(kT).
dl, du: diffusivity divided by attachment rate from the lower, upper terrace.
Model tuple: (L, g, flux, dl, du). Units: eV, angstrom, second.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

TEMPERATURE = 900.0
KT = pc["Boltzmann constant in eV/K"][0] * TEMPERATURE
OMEGA, HEIGHT = 10.0, 3.0
DIFF, C0 = 1.0e8, 1.0e-5
KAPPA = DIFF * C0 * OMEGA / KT
FLUX, DL, DU = 0.1, 90.0, 10.0
CONTACT = 10.0


def gaps(x, period):
    return np.append(x[1:], x[0] + period) - x


def energy(x, p, model):
    return np.sum(model[1] * p * np.roll(p, -1) / gaps(x, model[0])**2)


def potential(x, p, model):
    """Energy derivative with respect to position, per layer of step height."""
    cube = gaps(x, model[0])**-3
    from_lower_neighbour = np.roll(p, -1) * cube
    from_upper_neighbour = np.roll(p * cube, 1)
    return 2 * model[1] * (from_lower_neighbour - from_upper_neighbour)


def edge_fluxes(w, du_pot, flux, dl, du):
    total = w + dl + du
    left = (KAPPA * du_pot + flux * w * (w / 2 + du)) / total
    right = (-KAPPA * du_pot + flux * w * (w / 2 + dl)) / total
    return left, right


def velocity(x, p, model):
    u = potential(x, p, model)
    left, right = edge_fluxes(gaps(x, model[0]), np.roll(u, -1) - u, *model[2:])
    return OMEGA * (left + np.roll(right, 1)) / p


def rate_bound(x, p, model):
    period, g, flux, dl, du = model
    w = gaps(x, period).min()
    total, ratio = w + dl + du, p.max() / p.min()
    repulsive = OMEGA * KAPPA * g / (w**4 * total)
    repulsive *= 48 * (1 + ratio) + 16 * ratio * w / total
    return repulsive + 2 * np.sqrt(2) * OMEGA * flux


def rk4(x, p, model, dt):
    k1 = velocity(x, p, model)
    k2 = velocity(x + dt * k1 / 2, p, model)
    k3 = velocity(x + dt * k2 / 2, p, model)
    k4 = velocity(x + dt * k3, p, model)
    return x + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6


def amplification(z):
    return 1 + z + z**2 / 2 + z**3 / 6 + z**4 / 24


REAL_LIMIT = brentq(lambda r: amplification(-r) - 1, 2.0, 3.5)
angles = np.linspace(np.pi / 2, np.pi, 401)
radii = np.arange(0.01, 3.5, 0.001)
outside = np.abs(amplification(radii[:, None] * np.exp(1j * angles))) > 1 + 1e-12
assert outside.any(axis=0).all()
DISC = radii[outside.argmax(axis=0).min() - 1]
assert 2.0 < DISC <= REAL_LIMIT


def join_contacts(x, p, offset, period):
    """Join touching steps; offset counts layers added by image relabelling."""
    while len(x) > 1 and gaps(x, period).min() <= CONTACT + 1e-8:
        i = int(np.argmin(gaps(x, period)))
        j = (i + 1) % len(x)
        partner = x[j] + (period if j == 0 else 0.0)
        if j == 0:
            offset += p[0]
        x, p = x.copy(), p.copy()
        x[i] = (p[i] * x[i] + p[j] * partner) / (p[i] + p[j])
        p[i] += p[j]
        x, p = np.delete(x, j), np.delete(p, j)
    return x, p, offset


def volume(x, p, offset, period):
    return HEIGHT * (np.sum(p * x) - period * offset)


def integrate(x, p, model, t_end, safety=0.1):
    period, t, offset = model[0], 0.0, 0.0
    start = volume(x, p, offset, period)
    events, drift, count, smallest_dt = [], 0.0, 0, np.inf
    while t < t_end - 1e-12:
        v, w = velocity(x, p, model), gaps(x, period)
        change = np.abs(np.roll(v, -1) - v) + 1e-30
        dt = min(safety * DISC / rate_bound(x, p, model), 0.1 * np.min(w / change))
        smallest_dt = min(smallest_dt, dt)
        dt = min(dt, t_end - t)
        new = rk4(x, p, model, dt)
        if gaps(new, period).min() < CONTACT:
            def distance(s):
                return gaps(rk4(x, p, model, s), period).min() - CONTACT
            dt = brentq(distance, 0.0, dt, xtol=1e-13)
            x, p, offset = join_contacts(rk4(x, p, model, dt), p, offset, period)
            events.append((t + dt, p.copy()))
        else:
            x = new
        t += dt
        count += 1
        deposited = HEIGHT * OMEGA * model[2] * period * t
        drift = max(drift, abs(volume(x, p, offset, period) - start - deposited))
    return x, p, offset, events, drift, count, smallest_dt


def jacobian(x, p, model):
    columns = []
    for i in range(len(x)):
        shift = np.zeros(len(x))
        shift[i] = 1e-3
        columns.append((velocity(x + shift, p, model)
                        - velocity(x - shift, p, model)) / 2e-3)
    return np.array(columns).T


# Terrace diffusion solved on a grid, compared with the edge-flux formulas.
def grid_fluxes(w, u_left, u_right):
    n = 40
    s = w / n
    eq_left = C0 * (1 + OMEGA * u_left / KT)
    eq_right = C0 * (1 + OMEGA * u_right / KT)
    a, b = np.zeros((n + 1, n + 1)), np.full(n + 1, -FLUX * s**2 / DIFF)
    for i in range(1, n):
        a[i, i - 1:i + 2] = 1, -2, 1
    a[0, :3] = np.array([-3, 4, -1]) / (2 * s)
    a[0, 0] -= 1 / DL
    b[0] = -eq_left / DL
    a[n, n - 2:] = np.array([-1, 4, -3]) / (2 * s)
    a[n, n] -= 1 / DU
    b[n] = -eq_right / DU
    c = np.linalg.solve(a, b)
    return DIFF * (c[0] - eq_left) / DL, DIFF * (c[n] - eq_right) / DU


for width, ul, ur in [(12.0, 8e-4, -5e-4), (75.0, -2e-4, 3e-4), (180.0, 0.0, 1e-4)]:
    formula = edge_fluxes(width, ur - ul, FLUX, DL, DU)
    assert np.allclose(grid_fluxes(width, ul, ur), formula, rtol=1e-6, atol=1e-7)

# Potential, spectral bound and energy-growth bound on irregular trains.
rng = np.random.default_rng(4)
largest_rate_ratio, largest_energy_ratio = 0.0, -np.inf
for trial in range(150):
    w = rng.uniform(10, 200, 6)
    x = np.concatenate(([0.0], np.cumsum(w[:-1])))
    p = rng.integers(1, 4, 6).astype(float)
    model = (w.sum(), 10**rng.uniform(-2, 4), FLUX, DL, DU)
    gradient = []
    for i in range(6):
        shift = np.zeros(6)
        shift[i] = 1e-3
        gradient.append((energy(x + shift, p, model)
                         - energy(x - shift, p, model)) / 2e-3)
    exact = p * potential(x, p, model)
    assert np.allclose(gradient, exact, rtol=1e-5, atol=1e-6 * np.abs(exact).max())
    radius = np.abs(np.linalg.eigvals(jacobian(x, p, model))).max()
    largest_rate_ratio = max(largest_rate_ratio, radius / rate_bound(x, p, model))
    v = velocity(x, p, model)
    tiny = 1e-3 / np.abs(v).max()
    growth = (energy(x + tiny * v, p, model)
              - energy(x - tiny * v, p, model)) / (2 * tiny)
    bound = OMEGA * FLUX**2 * model[0]**2 * (1 + np.sqrt(6))**2
    bound *= (model[0] + DL + DU) / (16 * KAPPA)
    largest_energy_ratio = max(largest_energy_ratio, growth / bound)
assert largest_rate_ratio <= 1 + 1e-5
assert largest_energy_ratio <= 1 + 1e-5

# Repulsive spectrum and direct time stepping on both sides of its limit.
G = 0.1


def zigzag_rate(w):
    return 96 * OMEGA * KAPPA * G / (w**4 * (w + DL + DU))


uniform, ones = CONTACT * np.arange(8.0), np.ones(8)
quiet = (8 * CONTACT, G, 0.0, DL, DU)
spectrum = np.sort(np.linalg.eigvals(jacobian(uniform, ones, quiet)).real)
modes = 2 * np.pi * np.arange(8) / 8
predicted = np.sort(-zigzag_rate(CONTACT) * (2 - 2 * np.cos(modes))**2 / 16)
assert np.allclose(spectrum, predicted, rtol=1e-5, atol=1e-5)
dt_contact = REAL_LIMIT / zigzag_rate(CONTACT)
zigzag = (-1.0)**np.arange(8)
gains, unstable_drift = [], 0.0
for factor in (0.97, 1.03):
    x = uniform + 1e-4 * zigzag
    initial = np.sum(x)
    for step in range(40):
        x = rk4(x, ones, quiet, factor * dt_contact)
    gains.append(abs(np.mean(zigzag * (x - uniform))) / 1e-4)
    unstable_drift = HEIGHT * abs(np.sum(x) - initial)
assert gains[0] < 0.1 and gains[1] > 10
assert unstable_drift < 1e-9


# Critical repulsion for contact of two steps per period.
def stationary_strength(a, period):
    b, d = period - a, DL + DU
    return (FLUX * (DL - DU) * d * (b - a)
            / (8 * KAPPA * (a**-3 - b**-3) * (period + 2 * d)))


PAIR_PERIOD = 200.0
g_critical = stationary_strength(CONTACT, PAIR_PERIOD)
pair_x, pair_p = np.array([0.0, 60.0]), np.ones(2)
weak = integrate(pair_x, pair_p, (PAIR_PERIOD, 0.9 * g_critical, FLUX, DL, DU), 12.0)
strong = integrate(pair_x, pair_p, (PAIR_PERIOD, 1.1 * g_critical, FLUX, DL, DU), 12.0)
assert len(weak[3]) == 1 and len(strong[3]) == 0
held_gap = gaps(strong[0], PAIR_PERIOD).min()
root_gap = brentq(lambda a: stationary_strength(a, PAIR_PERIOD) - 1.1 * g_critical,
                  CONTACT, 60.0)
assert abs(held_gap - root_gap) < 1e-5

# Eight-step example and an independent adaptive integration.
start_gaps = np.array([70., 120., 95., 130., 80., 110., 85., 110.])
PERIOD, T_END = start_gaps.sum(), 10.0
x0, p0 = np.concatenate(([0.0], np.cumsum(start_gaps[:-1]))), np.ones(8)
model = (PERIOD, G, FLUX, DL, DU)
x, p, offset, events, drift, count, smallest_dt = integrate(x0, p0, model, T_END)
assert len(events) >= 1 and drift < 1e-7


def reference(x, p):
    t, shift, found = 0.0, 0.0, []
    while t < T_END:
        def touch(time, y):
            return gaps(y, PERIOD).min() - CONTACT
        touch.terminal, touch.direction = True, -1
        run = solve_ivp(lambda time, y: velocity(y, p, model), (t, T_END), x,
                        method="DOP853", rtol=1e-10, atol=1e-9, max_step=0.05,
                        events=touch)
        assert run.success
        t, x = run.t[-1], run.y[:, -1]
        if run.status != 1:
            break
        x, p, shift = join_contacts(x, p, shift, PERIOD)
        found.append((t, p.copy()))
    return x, p, found


ref_x, ref_p, ref_events = reference(x0, p0)
assert len(ref_events) == len(events)
event_error = max(abs(a[0] - b[0]) for a, b in zip(events, ref_events))
assert event_error < 1e-3
assert all(np.array_equal(a[1], b[1]) for a, b in zip(events, ref_events))
assert np.allclose(x, ref_x, atol=0.05)

# Volume measured directly by summing the staircase height profile.
grid = (np.arange(200000) + 0.5) * PERIOD / 200000


def profile_volume(x, p, shift):
    layers = sum(pi * np.floor((xi - grid) / PERIOD) for xi, pi in zip(x, p)) - shift
    return HEIGHT * PERIOD * layers.mean()


profile_growth = profile_volume(x, p, offset) - profile_volume(x0, p0, 0.0)
deposited = HEIGHT * OMEGA * FLUX * PERIOD * T_END
assert abs(profile_growth - deposited) < HEIGHT * 16 * PERIOD / 200000

# Exchanging the attachment lengths must remove pairing.
swapped = integrate(x0, p0, (PERIOD, G, FLUX, DU, DL), T_END)
swapped_spread = np.std(gaps(swapped[0], PERIOD))
assert len(swapped[3]) == 0 and swapped_spread < np.std(start_gaps)

au_time = pc["atomic unit of time"][0]
hartree = pc["Hartree energy in eV"][0]
bohr = pc["Bohr radius"][0] * 1e10
print(f"temperature: {TEMPERATURE:.0f} K; thermal energy: {KT:.5f} eV")
print(f"area per atom: {OMEGA:.1f} A^2; layer height: {HEIGHT:.1f} A")
print(f"diffusivity: {DIFF:.1e} A^2/s; equilibrium density: {C0:.1e} A^-2")
print(f"kappa: {KAPPA:.5e} A^2/(eV s)")
print(f"flux: {FLUX:.2f} A^-2 s^-1; growth rate: {OMEGA * FLUX:.2f} layers/s")
print(f"attachment lengths lower, upper: {DL:.0f}, {DU:.0f} A")
print(f"repulsion g: {G:.2f} eV A; contact width: {CONTACT:.1f} A")
print(f"potential per atom / kT for isolated pair at contact: "
      f"{2 * OMEGA * G / CONTACT**3 / KT:.4f}")
print(f"RK4 real-axis stability number: {REAL_LIMIT:.4f}")
print(f"RK4 left half-disc radius: {DISC:.3f}")
for width in (10.0, 20.0, 50.0, 100.0):
    print(f"uniform gap {width:.0f} A, no flux: zigzag rate {zigzag_rate(width):.5e} s^-1, "
          f"RK4 limit {REAL_LIMIT / zigzag_rate(width):.5e} s")
print(f"RK4 limit at contact width, no flux: {dt_contact / au_time:.4e} atomic time units")
print(f"zigzag gain after 40 steps at 0.97 limit: {gains[0]:.4e}")
print(f"zigzag gain after 40 steps at 1.03 limit: {gains[1]:.4e}")
print(f"volume error in unstable run: {unstable_drift:.1e} A^2 (per step length)")
print(f"largest spectral radius / bound, 150 trains: {largest_rate_ratio:.4f}")
print(f"largest energy growth / bound, 150 trains: {largest_energy_ratio:.3e}")
print(f"two-step period: {PAIR_PERIOD:.0f} A; starting small gap: {pair_x[1]:.0f} A")
print(f"critical repulsion: {g_critical:.5f} eV A")
print(f"critical repulsion: {g_critical / hartree / bohr:.5f} hartree bohr")
print(f"contact time at 0.9 critical repulsion: {weak[3][0][0]:.4f} s")
print(f"held gap at 1.1 critical repulsion: {held_gap:.5f} A; root: {root_gap:.5f} A")
print("eight-step initial gaps (A):", " ".join(f"{w:.0f}" for w in start_gaps))
print(f"period: {PERIOD:.0f} A; simulated time: {T_END:.1f} s")
for number, (time, heights) in enumerate(events, 1):
    print(f"contact {number}: {time:.4f} s; heights after (layers):",
          " ".join(f"{height:.0f}" for height in heights))
print("final gaps (A):", " ".join(f"{w:.2f}" for w in gaps(x, PERIOD)))
print(f"time steps: {count}; smallest controlled step: {smallest_dt:.5e} s")
print(f"largest contact-time difference from reference: {event_error:.1e} s")
print(f"deposited volume per step length: {deposited:.3f} A^2")
print(f"profile volume growth per step length: {profile_growth:.3f} A^2")
print(f"largest volume error in eight-step run: {drift:.1e} A^2")
print(f"gap standard deviation at start: {np.std(start_gaps):.3f} A")
print(f"with exchanged attachment lengths: contacts {len(swapped[3])}, "
      f"final gap standard deviation {swapped_spread:.3f} A")
print("every check passed")
```

Running it gives:

```
temperature: 900 K; thermal energy: 0.07756 eV
area per atom: 10.0 A^2; layer height: 3.0 A
diffusivity: 1.0e+08 A^2/s; equilibrium density: 1.0e-05 A^-2
kappa: 1.28939e+05 A^2/(eV s)
flux: 0.10 A^-2 s^-1; growth rate: 1.00 layers/s
attachment lengths lower, upper: 90, 10 A
repulsion g: 0.10 eV A; contact width: 10.0 A
potential per atom / kT for isolated pair at contact: 0.0258
RK4 real-axis stability number: 2.7853
RK4 left half-disc radius: 2.615
uniform gap 10 A, no flux: zigzag rate 1.12529e+01 s^-1, RK4 limit 2.47519e-01 s
uniform gap 20 A, no flux: zigzag rate 6.44695e-01 s^-1, RK4 limit 4.32032e+00 s
uniform gap 50 A, no flux: zigzag rate 1.32034e-02 s^-1, RK4 limit 2.10953e+02 s
uniform gap 100 A, no flux: zigzag rate 6.18908e-04 s^-1, RK4 limit 4.50034e+03 s
RK4 limit at contact width, no flux: 1.0233e+16 atomic time units
zigzag gain after 40 steps at 0.97 limit: 6.3407e-03
zigzag gain after 40 steps at 1.03 limit: 1.5046e+02
volume error in unstable run: 0.0e+00 A^2 (per step length)
largest spectral radius / bound, 150 trains: 0.3783
largest energy growth / bound, 150 trains: 4.920e-04
two-step period: 200 A; starting small gap: 60 A
critical repulsion: 0.34905 eV A
critical repulsion: 0.02424 hartree bohr
contact time at 0.9 critical repulsion: 2.0736 s
held gap at 1.1 critical repulsion: 10.33561 A; root: 10.33561 A
eight-step initial gaps (A): 70 120 95 130 80 110 85 110
period: 800 A; simulated time: 10.0 s
contact 1: 3.2841 s; heights after (layers): 1 1 1 1 1 1 2
contact 2: 3.5439 s; heights after (layers): 1 1 2 1 1 2
contact 3: 3.8862 s; heights after (layers): 1 1 2 2 2
contact 4: 4.4739 s; heights after (layers): 2 2 2 2
final gaps (A): 180.75 251.96 176.15 191.14
time steps: 133; smallest controlled step: 1.32994e-02 s
largest contact-time difference from reference: 1.3e-06 s
deposited volume per step length: 24000.000 A^2
profile volume growth per step length: 24000.024 A^2
largest volume error in eight-step run: 1.1e-11 A^2
gap standard deviation at start: 19.526 A
with exchanged attachment lengths: contacts 0, final gap standard deviation 3.605 A
every check passed
```
